# Nearest-neighbour hopping between donors in a strong magnetic field

## The problem

Identical donors of density $N$ sit at random in a semiconductor with isotropic electron mass $m$. A magnetic field $B$ along $z$ squeezes the donor states. Away from the donor core the wavefunction is

$$\psi(\rho,z)\propto \exp\left(-\frac{\rho^2}{4L^2}-\frac{|z|}{a}\right),\qquad L^2=\frac{\hbar}{eB},$$

where $\rho$ is the distance from the donor across the field. Some donors are empty, so electrons can hop. The temperature is low enough for hopping to carry the current, yet high enough for the differences between site energies to add only a separate activation term. The resistivity then contains a factor $e^{\xi_c}$ set by distances alone. If the longitudinal decay length $a$ is held fixed, how does $\xi_c$ grow with $B$?

The field is strong in the sense that $L$ is well below the zero-field donor Bohr radius $a_B$, and the binding energy $E_B$ is well below the cyclotron energy $\hbar\omega_c=\hbar eB/m$.

## A tempting solution

The typical distance between neighbours is $N^{-1/3}$. The hopping rate goes as the square of the wavefunction at that distance. The field acts on the transverse factor, so for a transverse hop

$$\xi_c\overset{?}{=}\frac{N^{-2/3}}{2L^2}=\frac{eB}{2\hbar N^{2/3}},$$

and the exponent would grow in proportion to $B$.

Take round numbers in the regime of n-type InSb: $m=0.014\,m_e$, relative permittivity $17$, $N=5\times10^{14}\ \mathrm{cm^{-3}}$ and $B=5$ T. Then $N^{-1/3}=126$ nm and $L=11.47$ nm, and the formula gives $126^2/(2\times11.47^2)\approx60$.

## Where it fails

The squared wavefunction is a sound measure of the rate, as shown below. The fault is the fixed hop length and direction. An electron does not have to cross 126 nm at right angles to the field. It can use a donor that is farther away along $z$ and closer in $\rho$, and as $B$ rises the useful hops turn towards the field.

To see how much this matters, count the donors that can be reached at a cost below 60. The volume formula derived below gives $\pi NL^2a\,\xi^2$ of them. With $a=28.6$ nm, also obtained below, $\pi NL^2a=5.91\times10^{-3}$, and the count is $5.91\times10^{-3}\times60^2\approx21$. A donor with some twenty easier neighbours has no need of the hop assumed. What must be held fixed is the number of reachable neighbours, not the distance to one of them.

## The cost of one hop

**Across the field.** For an electron of charge $-e$, use $\mathbf A=\tfrac B2(-y,x,0)$ and $\boldsymbol\Pi=\mathbf p+e\mathbf A$. The function $\varphi_0=(2\pi L^2)^{-1/2}e^{-\rho^2/4L^2}$ obeys

$$\Pi_x\varphi_0=\frac{i\hbar}{2L^2}(x+iy)\varphi_0,\qquad \Pi_y\varphi_0=\frac{\hbar}{2L^2}(x+iy)\varphi_0,$$

so $(\Pi_x-i\Pi_y)\varphi_0=0$. Since $[\Pi_x,\Pi_y]=-i\hbar^2/L^2$,

$$\Pi_x^2+\Pi_y^2=(\Pi_x+i\Pi_y)(\Pi_x-i\Pi_y)+\frac{\hbar^2}{L^2}.$$

The first term annihilates $\varphi_0$, and its expectation value is never negative. Hence $\varphi_0$ is a lowest Landau state, with energy $\hbar^2/(2mL^2)=\hbar\omega_c/2$.

A donor at transverse position $\mathbf R=(X,Y)$ has the same state moved to $\mathbf R$, but the vector potential there differs by the constant $\mathbf A(\mathbf R)$. A phase removes it:

$$\varphi_{\mathbf R}=e^{-i\chi}\varphi_0(\boldsymbol\rho-\mathbf R),\qquad \chi=\frac{Xy-Yx}{2L^2},\qquad \hbar\nabla\chi=e\mathbf A(\mathbf R).$$

In the product of the two states, expand $|\boldsymbol\rho-\mathbf R|^2=\rho^2-2\boldsymbol\rho\cdot\mathbf R+R^2$:

$$\varphi_0^*\varphi_{\mathbf R}=\frac{e^{-R^2/4L^2}}{2\pi L^2}\,e^{-\rho^2/2L^2}\exp\left[\frac{Xx+Yy-i(Xy-Yx)}{2L^2}\right].$$

The numerator in the last exponent is $(X+iY)(x-iy)$. Expanded in powers of $x-iy=\rho e^{-i\theta}$, every term but the constant 1 vanishes on integration over the angle $\theta$. Therefore

$$\langle\varphi_0|\varphi_{\mathbf R}\rangle=e^{-R^2/4L^2},\qquad \langle\varphi_0|V|\varphi_{\mathbf R}\rangle=e^{-R^2/4L^2}\langle\varphi_0|V|\varphi_0\rangle$$

for any potential $V$ symmetric about the axis of the first donor. The phase matters: two real Gaussians would overlap as $e^{-R^2/8L^2}$. At $R^2=11.25\,L^2$, direct summation on a grid gives 0.060 with the phase and 0.245 without it.

**Along the field.** Two normalized functions $a^{-1/2}e^{-|z|/a}$ a distance $Z>0$ apart have the constant product $a^{-1}e^{-Z/a}$ between the donors. This stretch contributes $(Z/a)e^{-Z/a}$, and each outer side contributes $\tfrac12e^{-Z/a}$. The overlap is $(1+Z/a)e^{-Z/a}$. Weighting by the donor potential changes the slowly varying factor in front and leaves the exponential.

The transfer integral thus falls as $\exp(-\rho^2/4L^2-|z|/a)$, where $(\rho,z)$ now separates the two donors. The hopping rate goes as its square, so the link acts as a resistor

$$R_{\rm link}=R_0e^{\xi},\qquad \xi=\frac{\rho^2}{2L^2}+\frac{2|z|}{a}.$$

## From one hop to the resistivity

The link resistances spread over many powers of ten. Insert them in order of rising $\xi$. At first they form isolated clusters. At some cost $\xi_c$ a connected path first spans the sample. Links with $\xi$ well below $\xi_c$ act as short circuits, and links well above it are bypassed, so to leading exponential order the resistance is proportional to $e^{\xi_c}$.

Tunnelling through an intermediate donor needs a thought, because for a donor near the midpoint $\rho_1^2+\rho_2^2<\rho^2$, and the detour is cheaper than the direct hop. Its cost is $\xi_1+\xi_2$. If this sum is below $\xi_c$, so is each part, and both links were inserted earlier. The ends were then already connected, and the direct link was not the critical one. Such detours do not lower $\xi_c$.

**Volume.** At cost below $\xi$ an electron reaches points with $|z|<\tfrac a2(\xi-\rho^2/2L^2)$. With $u=\rho^2/2L^2$, so that $\rho\,d\rho=L^2du$,

$$V(\xi)=\int 2\pi\rho\,d\rho\;a\left(\xi-\frac{\rho^2}{2L^2}\right)=2\pi L^2a\int_0^{\xi}(\xi-u)\,du=\pi L^2a\,\xi^2.$$

**Scaling.** Set $\rho=L\sqrt{2\xi}\,s$ and $z=\tfrac12a\xi\,t$. The condition becomes $|t|<1-s^2$, a fixed shape. Stretching the axes turns uniformly random donors into uniformly random donors of another density. In the stretched space one quantity is left, the mean number of donors inside the shape, $NV(\xi)$. In a large sample the spanning path therefore appears at a universal number $B_c$, whatever the values of $B$, $N$ and $a$:

$$N\pi L^2a\,\xi_c^2=B_c.$$

Solving for $\xi_c$ and inserting $L^2=\hbar/(eB)$ gives

$$\boxed{\;\xi_c=\left(\frac{B_c}{\pi NaL^2}\right)^{1/2}=\left(\frac{B_c\,e\,B}{\pi\hbar Na}\right)^{1/2}\propto B^{1/2}\;}$$

at fixed $N$ and $a$. The infinite cluster appears at one threshold for all directions, so the exponent is the same for current along and across the field; the prefactor need not be.

The geometry shows where the square root comes from. At threshold the transverse reach $L\sqrt{2\xi_c}$ shrinks as $B^{-1/4}$, while the longitudinal reach $a\xi_c/2$ grows as $B^{1/2}$. The reach volume, proportional to (transverse reach)$^2\times$(longitudinal reach), stays constant.

## Two other cases

If all donors lie in one plane perpendicular to $B$, the escape along $z$ is closed. The reachable area is $\pi\rho^2=2\pi L^2\xi$. For areal density $n$ and a two-dimensional critical number $b_c$,

$$\xi_c=\frac{b_c}{2\pi nL^2}\propto B.$$

The linear law of the tempting solution belongs to this geometry.

For isotropic states $e^{-r/a}$ without a field, the cost is $2r/a$ and the volume is $\tfrac{4\pi}3(a\xi/2)^3$. Constant $NV$ then gives $\xi_c\propto N^{-1/3}$, against $N^{-1/2}$ in the strong field. The dependence on density thus also distinguishes the two regimes.

## Numbers

**The decay length.** Averaging the Coulomb attraction over the lowest Landau state leaves a one-dimensional potential,

$$\bar V(z)=-C\int_0^\infty\frac{e^{-u}\,du}{\sqrt{2L^2u+z^2}},\qquad C=\frac{e^2}{4\pi\varepsilon_0\varepsilon},$$

with $\varepsilon$ the relative permittivity. A finite-difference solution of the longitudinal Schrödinger equation at 5 T gives $E_B=3.33$ meV, and $a=\hbar/\sqrt{2mE_B}=28.6$ nm. This is a model value that omits Landau-level mixing, the donor core and band nonparabolicity. Mixing alone moves $E_B$ to 3.40 meV and $a$ to 28.3 nm, which raises $\xi_c$ by 0.6%. The field is strong: $a_B=64.3$ nm is much larger than $L=11.5$ nm, and $E_B/\hbar\omega_c=3.33/41.35=0.080$.

**The critical number.** I placed 16,000 random donors in a box with sides in the ratio 1:1:4, the long side along $B$, and found the spanning cost between two contacts. The box was not rescaled with field, $a$ was kept at 28.6 nm, and new donors were drawn for each run. Averages over three samples for current along $B$ and three across it were:

| $B$ (T) | simulated $\xi_c$ | formula, $B_c=2.68$ |
|---|---|---|
| 2 | 13.6 | 13.5 |
| 4 | 19.0 | 19.0 |
| 8 | 26.8 | 26.9 |

The value $B_c=2.68$ is the mean of these same runs, with a sample-to-sample scatter of 0.09, so the size of $\xi_c$ is fitted. The power of $B$ is not: a straight line through the logarithms of the simulated values has slope 0.49. Separate runs at 4 T with density $3N$ and decay length $a/2$ gave $B_c=2.71$. These boxes are still finite: a few runs with 200,000 donors give a critical number of $2.69\pm0.02$, so the remaining size effect on $\xi_c$ is not resolved here and is of order 1%.

At 5 T,

$$\xi_c=\sqrt{\frac{2.68}{5.91\times10^{-3}}}\approx21.3,$$

about a third of the tempting value. The farthest reach is 75 nm across the field and 304 nm along it. From 2 to 8 T at fixed $a$ the exponent doubles, and $e^{\xi_c}$ rises by a factor of $10^{5.8}$.

**The spanning rule.** Kirchhoff's equations, solved for current across $B$ in smaller networks of 2,500 donors with four samples at each field, show $\ln R$ growing by 14.8 from 2 to 8 T, while the spanning cost grows by 13.5. The difference of 1.3 is a rough value: twelve samples at each field give $0.7\pm0.2$ across $B$ and $-0.2\pm0.2$ along it. It belongs to the prefactor, which depends on direction and which the square-root law does not describe.

## How far a real crystal departs from this

The first assumption to give way is fixed $a$. A stronger field binds the electron more tightly, and the longitudinal equation gives $a=29.15$ nm at 4.5 T and $28.13$ nm at 5.5 T. Since $\xi_c\propto(B/a)^{1/2}$, the local power is

$$\frac{d\ln\xi_c}{d\ln B}=\frac12-\frac12\frac{d\ln a}{d\ln B}\approx\frac12+\frac12\,\frac{\ln(29.15/28.13)}{\ln(5.5/4.5)}\approx0.59.$$

The change of $a$ alone therefore makes the exponent grow somewhat faster than $B^{1/2}$ near 5 T.

The assumed wavefunction has two further corrections. The Coulomb tail multiplies $e^{-|z|/a}$ by $|z|^\nu$. Inserting this form into $f''=(1/a^2-2/a_B|z|)f$ and matching the $1/|z|$ terms gives $\nu=a/a_B=0.445$. At the longitudinal reach the logarithmic slope is lower than $1/a$ by the fraction $2\nu/\xi_c=4\%$. That is the slope of one wavefunction, but a hop involves the tails of both states. For donors a distance $Z$ apart along the field, the $1/z$ potential of one donor gives a transfer integral proportional to
$$e^{-Z/a}\int_0^Z z^{\nu-1}(Z-z)^\nu\,dz\propto Z^{2\nu}e^{-Z/a}.$$
Relative to a pure exponential matched at $Z=a$, this lowers the cost at the longitudinal reach by $4\nu\ln(\xi_c/2)\approx4.2$, about a fifth of $\xi_c$. It is an estimate, since the tail form is used right down to the donors; with the computed donor state in the transfer integral the reduction is about 3.6. Most hops are shorter along $z$, so $\xi_c$ itself changes less. Putting the logarithmic correction into the reach volume, with $B_c$ unchanged, lowers $\xi_c$ from 21.3 to about 18.6 and raises the local power of $B$ from 0.59 to about 0.65.

Higher Landau levels act in the opposite sense on transverse hops. For a short-range centre of the same binding energy, with $\lambda=E_B/\hbar\omega_c$, they multiply the lowest-level amplitude at $z=0$ by

$$Q=\sqrt{\frac{\lambda}{\pi}}\int_0^\infty\frac{d\tau}{\sqrt\tau}\,\frac{e^{-\lambda\tau}}{1-e^{-\tau}}\exp\left(-\frac{\xi}{e^\tau-1}\right).$$

Numerical integration at $\xi=21.3$ gives a cost increase $-2\ln Q=1.6$, or 7% of $\xi_c$. A real donor is not a short-range centre: solving the Coulomb problem in $\rho$ and $z$ together gives the same sign but a smaller increase, about 0.6, or 3% of $\xi_c$.

Temperature sets a tighter limit. The Coulomb scale of the site energies is $CN^{1/3}=0.67$ meV, which is $7.8\,kT$ at 1 K. This is over a third of $\xi_c$, so treating it as a separate additive term is only rough. The sum, 29, is still below the exponent $E_B/kT=39$ for activation to the band. Ignoring prefactors, the two mechanisms balance when $kT=(3.33-0.67)/21.3\approx0.125$ meV, near 1.4 K. With the corrected exponent 18.6 the balance moves to about 1.7 K. At temperatures well above this range, band conduction would hide the hopping exponent in this example.

The InSb parameters are rough, and $\hbar\omega_c$ is 18% of a rough 230 meV gap, so the mass is not constant. If it rose by that same fraction, the longitudinal equation would give a larger $E_B$ as well; $a$ would fall by about 10% and $\xi_c$ would rise by about 5%. The donor spacing is under two zero-field Bohr radii, so the formula must not be continued to low field, where the states overlap strongly. An exponent of 21 also means a very large resistance, which any parallel leakage path could mask.

For donors in Ge, Si and SiC, rough radii of 4.5, 2.0 and 1.3 nm put the field at which $L$ equals the radius, $\hbar/(e\,r^2)$, at about 33, 165 and 390 T. The strong-field law requires fields well above these. Their anisotropic masses and several valleys would also change the wavefunction used here.
